# Why matched acoustic impedances can still give a poor thermal contact: verification in Python

```python
"""
Result under test: two harmonic chains with equal long-wave impedance
sqrt(spring*mass) need not conduct heat well across their junction.
Hard chain: mass m, spring 4K.  Soft chain: mass 4m, spring K.
With one shared junction atom of average mass, the transmission is
    4 Z1 Z2/(Z1+Z2)^2,  Z = sqrt(k M) sqrt(1-(omega/cutoff)^2),
for spring k and mass M, and it vanishes above the lower cutoff.
A third chain (2m, 8K) has twice the impedance but the hard chain's cutoff.
Reduced units: m = K = 1, angular frequency unit sqrt(K/m).
Conductance = kB/(2 pi) * integral of transmission * thermal weight.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq

HARD, SOFT, TWIN = (1.0, 4.0), (4.0, 1.0), (2.0, 8.0)  # (mass, spring)
mass_u, spring_K, area_nm2, temp = 28.0, 16.0, 0.1, 300.0
omega_unit = np.sqrt(spring_K / (mass_u * const.atomic_mass))


def cutoff(chain):
    return 2 * np.sqrt(chain[1] / chain[0])


def impedance(omega, chain):
    M, k = chain
    return np.sqrt(k * M) * np.sqrt(np.maximum(0, 1 - (omega / cutoff(chain))**2))


def transmission(omega, a, b):
    za, zb = impedance(omega, a), impedance(omega, b)
    return 4 * za * zb / (za + zb)**2


def thermal_weight(omega, T):
    y = const.hbar * omega * omega_unit / (const.k * T)
    return (y / (2 * np.sinh(y / 2)))**2


nodes, node_weights = np.polynomial.legendre.leggauss(400)
angle = (nodes + 1) * np.pi / 4
angle_weights = node_weights * np.pi / 4


def integrate_band(function, top):
    omega = top * np.sin(angle)
    return np.sum(angle_weights * top * np.cos(angle) * function(omega))


def conductance(a, b, T):
    top = min(cutoff(a), cutoff(b))
    value = integrate_band(
        lambda w: transmission(w, a, b) * thermal_weight(w, T), top)
    return const.k * omega_unit * value / (2 * np.pi)


# Transmission from Green functions; leads are built by repeated elimination.
def lead_self_energy(omega, chain, lateral=0.0):
    M, k = chain
    z = M * (omega**2 + 1e-6j)
    surface = np.full(len(omega), (2 + lateral) * k, complex)
    bulk = surface.copy()
    link = np.full(len(omega), -k, complex)
    for _ in range(60):
        step = link**2 / (z - bulk)
        surface = surface + step
        bulk = bulk + 2 * step
        link = step
    return k**2 / (z - surface)


def green_transmission(omega, a, b, masses, inner=(), lateral=0.0):
    omega = np.atleast_1d(np.asarray(omega, float))
    springs = [a[1], *inner, b[1]]
    n = len(masses)
    phi = np.zeros((n, n))
    for i in range(n):
        phi[i, i] = springs[i] + springs[i + 1]
        if i + 1 < n:
            phi[i, i + 1] = phi[i + 1, i] = -springs[i + 1]
    phi += np.eye(n) * lateral * (a[1] + b[1]) / 2
    sa = lead_self_energy(omega, a, lateral)
    sb = lead_self_energy(omega, b, lateral)
    matrix = omega[:, None, None]**2 * np.diag(masses) - phi + 0j
    matrix[:, 0, 0] -= sa
    matrix[:, -1, -1] -= sb
    green = np.linalg.inv(matrix)
    return 4 * sa.imag * sb.imag * abs(green[:, 0, -1])**2


test_omega = np.array([0.1, 0.3, 0.5, 0.7, 0.85, 0.95])
green_matched = green_transmission(test_omega, HARD, SOFT, [2.5])
assert np.allclose(green_matched, transmission(test_omega, HARD, SOFT), atol=2e-4)
twin_omega = np.array([0.2, 0.9, 1.7, 2.6, 3.5])
assert np.allclose(green_transmission(twin_omega, HARD, TWIN, [1.5]), 8 / 9, atol=2e-4)

# Random three-atom junctions: no gain in the common band, no passage above it.
rng = np.random.default_rng(7)
largest_inside = largest_above = 0.0
for _ in range(30):
    atoms, bonds = rng.uniform(0.5, 5, 3), rng.uniform(0.3, 5, 2)
    inside = green_transmission(np.linspace(0.02, 0.98, 150), HARD, SOFT, atoms, bonds)
    above = green_transmission(np.linspace(1.05, 3.9, 150), HARD, SOFT, atoms, bonds)
    largest_inside = max(largest_inside, inside.max())
    largest_above = max(largest_above, above.max())
assert largest_inside < 1 + 1e-3 and largest_above < 1e-2


# Newton's equations for a packet sent from the hard chain.
def packet_transmission(omega):
    left, right, width, start = 1100, 400, 100.0, -500
    n = np.arange(left + 1 + right) - left
    M = np.where(n < 0, 1.0, 4.0)
    M[left] = 2.5
    springs = np.where(np.arange(len(n) + 1) <= left, 4.0, 1.0)
    q = 2 * np.arcsin(omega / 4)
    speed = 2 * np.cos(q / 2)
    envelope = np.exp(-(n - start)**2 / (2 * width**2)) * (n < 0)
    u = envelope * np.cos(q * n)
    v = envelope * (omega * np.sin(q * n)
                    + speed * (n - start) / width**2 * np.cos(q * n))
    padded = np.zeros(len(n) + 2)

    def tension(x):
        padded[1:-1] = x
        return springs * (padded[1:] - padded[:-1])

    def energy(first):
        pull = tension(u)
        return (0.5 * np.sum(M[first:] * v[first:]**2)
                + 0.5 * np.sum(pull[first:]**2 / springs[first:]))

    initial, dt = energy(0), 0.05
    pull = tension(u)
    acceleration = (pull[1:] - pull[:-1]) / M
    for _ in range(int(1000 / speed / dt)):
        v += 0.5 * dt * acceleration
        u += dt * v
        pull = tension(u)
        acceleration = (pull[1:] - pull[:-1]) / M
        v += 0.5 * dt * acceleration
    return energy(left + 1) / initial


packet_low, packet_high = packet_transmission(0.8), packet_transmission(2.0)
assert abs(packet_low - transmission(0.8, HARD, SOFT)) < 0.01
assert packet_high < 2e-3

# Classical heat flow: thermal hard chain connected to a cold soft chain.
band_average = integrate_band(lambda w: transmission(w, HARD, SOFT), 1.0)
NL, NR = 400, 150
N = NL + 1 + NR
chain_mass = np.r_[np.ones(NL), 2.5, np.full(NR, 4.0)]
bond = np.r_[np.full(NL + 1, 4.0), np.ones(NR + 1)]
stiffness = (np.diag(bond[:-1] + bond[1:])
             - np.diag(bond[1:-1], 1) - np.diag(bond[1:-1], -1))
dynamical = stiffness / np.sqrt(np.outer(chain_mass, chain_mass))
squared, modes = np.linalg.eigh(dynamical)
frequencies = np.sqrt(squared)
initial_cov = np.linalg.inv(dynamical[:NL, :NL])
right_matrix = dynamical[NL + 1:, NL + 1:].copy()
right_matrix[0, 0] -= 1.0 / 4.0


def cold_side_energy(time):
    R, L = modes[NL + 1:], modes[:NL]
    c = (R * np.cos(frequencies * time)) @ L.T
    s = (R * (np.sin(frequencies * time) / frequencies)) @ L.T
    d = -(R * (np.sin(frequencies * time) * frequencies)) @ L.T
    x_cov = c @ initial_cov @ c.T + s @ s.T
    v_cov = d @ initial_cov @ d.T + c @ c.T
    return 0.5 * np.trace(v_cov) + 0.5 * np.sum(right_matrix * x_cov)


direct_flow = (cold_side_energy(350) - cold_side_energy(100)) / 250
landauer_flow = band_average / (2 * np.pi)
assert abs(direct_flow / landauer_flow - 1) < 0.02

# Leading loss of transmission at low frequency.
x = sp.symbols('x', positive=True)
z1, z2 = sp.sqrt(1 - x**2 / 16), sp.sqrt(1 - x**2)
reflection = sp.series((z1 - z2) / (z1 + z2), x, 0, 4).removeO()
loss_coefficient = sp.expand(reflection).coeff(x, 2)**2
assert loss_coefficient == sp.Rational(15, 64)**2

G_match = conductance(HARD, SOFT, temp)
G_hard = conductance(HARD, HARD, temp)
G_soft = conductance(SOFT, SOFT, temp)
G_twin = conductance(HARD, TWIN, temp)
assert G_match < G_soft < G_hard and G_twin > 2 * G_match
quantum_2K = np.pi**2 * const.k**2 * 2.0 / (3 * const.h)
low_ratio = conductance(HARD, SOFT, 2.0) / quantum_2K
assert abs(low_ratio - 1) < 1e-3
crossover = brentq(lambda T: conductance(HARD, SOFT, T)
                   - conductance(HARD, TWIN, T), 3, 300)


# Scalar cubic lattice, lateral wavevector conserved across the contact.
def oblique_transmission(omega, a, b, lateral):
    flux = []
    for M, k in (a, b):
        cosine = 1 + lateral / 2 - M * omega**2 / (2 * k)
        flux.append(k * np.sqrt(np.maximum(0, 1 - cosine**2)))
    return 4 * flux[0] * flux[1] / (flux[0] + flux[1])**2


for other, average_mass, w, lat in ((SOFT, 2.5, 0.8, 0.1), (TWIN, 1.5, 3.0, 1.0)):
    reference = green_transmission(w, HARD, other, [average_mass], lateral=lat)[0]
    assert abs(reference - oblique_transmission(w, HARD, other, lat)) < 3e-4


def lattice_conductance(a, b, T, k_max, grid=100, points=80):
    k = (np.arange(grid) + 0.5) * k_max / grid
    lateral = (4 - 2 * np.cos(k)[:, None] - 2 * np.cos(k)[None, :]).ravel()
    low = np.sqrt(lateral * max(a[1] / a[0], b[1] / b[0]))
    high = np.sqrt((lateral + 4) * min(a[1] / a[0], b[1] / b[0]))
    keep = high > low
    low, high, lateral = low[keep, None], high[keep, None], lateral[keep, None]
    phase = (np.arange(points) + 0.5) * np.pi / points
    omega = low + (high - low) * (1 - np.cos(phase)) / 2
    measure = (high - low) * np.sin(phase) / 2 * np.pi / points
    total = np.sum(measure * thermal_weight(omega, T)
                   * oblique_transmission(omega, a, b, lateral))
    return const.k * omega_unit / (2 * np.pi) * total * (k_max / grid / np.pi)**2


G3_match = lattice_conductance(HARD, SOFT, temp, 0.55)
G3_fine = lattice_conductance(HARD, SOFT, temp, 0.55, 140, 110)
assert abs(G3_match / G3_fine - 1) < 0.01
G3_hard = lattice_conductance(HARD, HARD, temp, np.pi)
G3_cold_ratio = (lattice_conductance(HARD, SOFT, 10, 0.55)
                 / lattice_conductance(HARD, HARD, 10, 0.6))


def bonded_conductance(contact_spring):
    value = integrate_band(
        lambda w: green_transmission(w, HARD, SOFT, [1.0, 4.0], [contact_spring])
        * thermal_weight(w, temp), 1.0)
    return const.k * omega_unit * value / (2 * np.pi)


ceiling = (const.k * omega_unit / (2 * np.pi)
           * integrate_band(lambda w: thermal_weight(w, temp), 2.0))
stretch = np.sqrt(const.k * temp / spring_K)
morse_depth = 1.0 * const.e
morse_range = np.sqrt(spring_K / (2 * morse_depth))
stiffness_change = 3 * morse_range * stretch
per_area = 1 / (area_nm2 * 1e-18) / 1e6


def excess_resistance(G, Ga, Gb):
    return (1 / G - 0.5 / Ga - 0.5 / Gb) / per_area * 1e3


G_twin_lead = conductance(TWIN, TWIN, temp)
THz = omega_unit / (2 * np.pi) / 1e12
print(f"mass m: {mass_u:.0f} u; spring K: {spring_K:.0f} N/m")
print(f"area per chain: {area_nm2:.1f} nm^2; temperature: {temp:.0f} K")
print(f"long-wave impedance, hard: {impedance(0, HARD):.3f} sqrt(Km)")
print(f"long-wave impedance, soft: {impedance(0, SOFT):.3f} sqrt(Km)")
print(f"long-wave impedance, third chain: {impedance(0, TWIN):.3f} sqrt(Km)")
print(f"cutoff, hard: {cutoff(HARD)*THz:.2f} THz")
print(f"cutoff, soft: {cutoff(SOFT)*THz:.2f} THz")
print(f"cutoff, third chain: {cutoff(TWIN)*THz:.2f} THz")
for w, g in zip(test_omega, green_matched):
    print(f"transmission at {w:.2f} soft cutoff: formula "
          f"{transmission(w, HARD, SOFT):.4f}, Green {g:.4f}")
print(f"low-frequency loss coefficient of x^4: {float(loss_coefficient):.5f}")
print(f"packet at 0.8 soft cutoff: {packet_low:.4f}; "
      f"formula {transmission(0.8, HARD, SOFT):.4f}")
print(f"packet at 2.0 soft cutoff, transmitted: {packet_high:.1e}")
print(f"random junctions, largest transmission in band: {largest_inside:.4f}")
print(f"random junctions, largest above soft cutoff: {largest_above:.1e}")
print(f"mean transmission below soft cutoff: {band_average:.4f}")
print(f"classical G matched / G hard: {band_average/cutoff(HARD):.4f}")
print(f"direct/Landauer classical heat flow: {direct_flow/landauer_flow:.4f}")
for name, G in (("matched pair", G_match), ("soft chain", G_soft),
                ("hard chain", G_hard), ("mismatched pair", G_twin)):
    print(f"G at 300 K, {name}: {G*1e12:.2f} pW/K = {G*per_area:.1f} MW/(m^2 K)")
print(f"excess resistance, matched: "
      f"{excess_resistance(G_match, G_hard, G_soft):.3f} m^2 K/GW")
print(f"excess resistance, mismatched: "
      f"{excess_resistance(G_twin, G_hard, G_twin_lead):.3f} m^2 K/GW")
for T in (5, 20, 50, 100, 300):
    print(f"G matched / G hard at {T} K: "
          f"{conductance(HARD, SOFT, T)/conductance(HARD, HARD, T):.4f}")
print(f"G mismatched / G hard at 300 K: {G_twin/G_hard:.4f}")
print(f"matched G / conductance quantum at 2 K: {low_ratio:.5f}")
print(f"matched and mismatched pairs equal at: {crossover:.1f} K")
print(f"cubic lattice G at 300 K, matched: {G3_match*per_area:.2f} MW/(m^2 K)")
print(f"cubic lattice G at 300 K, hard: {G3_hard*per_area:.1f} MW/(m^2 K)")
print(f"cubic lattice matched/hard at 300 K: {G3_match/G3_hard:.4f}")
print(f"cubic lattice matched/hard at 10 K: {G3_cold_ratio:.3f}")
for contact in (1.6, 0.2):
    print(f"direct contact spring {contact*spring_K:.1f} N/m, G at 300 K: "
          f"{bonded_conductance(contact)*per_area:.1f} MW/(m^2 K)")
print(f"rms thermal stretch of soft bond: {stretch*1e9:.4f} nm")
print(f"Morse depth: {morse_depth/const.e:.1f} eV; "
      f"rms relative stiffness change: {stiffness_change:.3f}")
print(f"G hard at 300 K, part below twice soft cutoff: {ceiling*per_area:.1f} MW/(m^2 K)")
print(f"part below twice soft cutoff / G hard: {ceiling/G_hard:.3f}")
print("OK")
```

Output:

```
mass m: 28 u; spring K: 16 N/m
area per chain: 0.1 nm^2; temperature: 300 K
long-wave impedance, hard: 2.000 sqrt(Km)
long-wave impedance, soft: 2.000 sqrt(Km)
long-wave impedance, third chain: 4.000 sqrt(Km)
cutoff, hard: 11.81 THz
cutoff, soft: 2.95 THz
cutoff, third chain: 11.81 THz
transmission at 0.10 soft cutoff: formula 1.0000, Green 1.0000
transmission at 0.30 soft cutoff: formula 0.9995, Green 0.9995
transmission at 0.50 soft cutoff: formula 0.9954, Green 0.9954
transmission at 0.70 soft cutoff: formula 0.9747, Green 0.9747
transmission at 0.85 soft cutoff: formula 0.9103, Green 0.9103
transmission at 0.95 soft cutoff: formula 0.7363, Green 0.7363
low-frequency loss coefficient of x^4: 0.05493
packet at 0.8 soft cutoff: 0.9415; formula 0.9422
packet at 2.0 soft cutoff, transmitted: 8.7e-15
random junctions, largest transmission in band: 1.0000
random junctions, largest above soft cutoff: 2.3e-05
mean transmission below soft cutoff: 0.9522
classical G matched / G hard: 0.2380
direct/Landauer classical heat flow: 0.9918
G at 300 K, matched pair: 38.59 pW/K = 385.9 MW/(m^2 K)
G at 300 K, soft chain: 40.51 pW/K = 405.1 MW/(m^2 K)
G at 300 K, hard chain: 148.46 pW/K = 1484.6 MW/(m^2 K)
G at 300 K, mismatched pair: 131.96 pW/K = 1319.6 MW/(m^2 K)
excess resistance, matched: 1.020 m^2 K/GW
excess resistance, mismatched: 0.084 m^2 K/GW
G matched / G hard at 5 K: 1.0000
G matched / G hard at 20 K: 0.9750
G matched / G hard at 50 K: 0.6828
G matched / G hard at 100 K: 0.4097
G matched / G hard at 300 K: 0.2600
G mismatched / G hard at 300 K: 0.8889
matched G / conductance quantum at 2 K: 1.00000
matched and mismatched pairs equal at: 30.1 K
cubic lattice G at 300 K, matched: 2.55 MW/(m^2 K)
cubic lattice G at 300 K, hard: 501.1 MW/(m^2 K)
cubic lattice matched/hard at 300 K: 0.0051
cubic lattice matched/hard at 10 K: 0.922
direct contact spring 25.6 N/m, G at 300 K: 385.7 MW/(m^2 K)
direct contact spring 3.2 N/m, G at 300 K: 117.3 MW/(m^2 K)
rms thermal stretch of soft bond: 0.0161 nm
Morse depth: 1.0 eV; rms relative stiffness change: 0.341
G hard at 300 K, part below twice soft cutoff: 795.6 MW/(m^2 K)
part below twice soft cutoff / G hard: 0.536
OK
```
